# When Dissolving Copper Saturates Still Acid at Its Surface: test program

```python
# Result under test: copper dissolving at constant current density j into
# still, copper-free acid reaches saturation at the surface after
#     tau = (pi D / 4) (n F c_sat / j)^2
# D: copper diffusivity, c_sat: saturation concentration, F: Faraday constant,
# n: electrons per dissolved copper atom. Migration is neglected in this law.
# Units inside the program: cm, s, mol/cm3, A/cm2, unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, g as gravity_si
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.special import erfc

F = physical_constants["Faraday constant"][0]
n = 2
j = 1.0
D = 5e-6             # rough typical value in sulfuric acid
c_sat = 1.0e-3       # 1 mol/L, rough typical value
acid = 1.5e-3        # 1.5 mol/L
D_H, D_anion = 9.3e-5, 1.3e-5   # rough values for H+ and HSO4-


def tau_law(current, diffusivity=D, limit=c_sat):
    return np.pi * diffusivity / 4 * (n * F * limit / current)**2


def surface_rise(flux, diffusivity, t):
    return 2 * flux * np.sqrt(t / (np.pi * diffusivity))


def profile(x, t, flux):
    return (surface_rise(flux, D, t) * np.exp(-x**2 / (4 * D * t))
            - flux * x / D * erfc(x / (2 * np.sqrt(D * t))))


# Finite-volume grid, fine at the metal and coarse far away
widths = 5e-6 * 1.04**np.arange(180)
edges = np.concatenate(([0.0], np.cumsum(widths)))
centres = np.append((edges[1:] + edges[:-1]) / 2, edges[-1])
charges = np.array([2.0, 1.0, -1.0])
mobilities = np.array([D, D_H, D_anion])


def simulated_time(current, migration=False, acid_start=0.0,
                   copper_start=0.0, end_factor=1.0):
    """Time at which the wall reaches c_sat, from the conservation laws.
    end_factor: ratio of diffusivities at saturation to those without copper."""
    wall_flux = current / (n * F)
    bulk = np.array([copper_start, acid_start])

    def rate(t, state):
        two = np.vstack((state.reshape(-1, 2), bulk))
        ions = np.column_stack((two, 2 * two[:, 0] + two[:, 1]))
        slope = np.diff(ions, axis=0) / np.diff(centres)[:, None]
        mean = (ions[1:] + ions[:-1]) / 2
        slow = end_factor**(mean[:, 0] / c_sat)
        field = np.zeros(len(mean))
        if migration:
            # gradient of potential in units of RT/F, fixed by total current
            field = -((current / F) / slow + slope @ (charges * mobilities)) \
                / (mean @ (charges**2 * mobilities))
        flux = -slow[:, None] * mobilities * (
            slope + charges * mean * field[:, None])
        flux = np.vstack(([wall_flux, 0.0], flux[:, :2]))
        return (-np.diff(flux, axis=0) / widths[:, None]).ravel()

    def saturation(t, state):
        first, second = state[0], state[2]
        wall = first - (second - first) * centres[0] / (centres[1] - centres[0])
        return (wall - c_sat) / c_sat
    saturation.terminal = True
    saturation.direction = 1

    run = solve_ivp(rate, (0, 3.0), np.tile(bulk, len(widths)),
                    method="LSODA", events=saturation, rtol=1e-7, atol=1e-11,
                    lband=3, uband=3)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


N = j / (n * F)
tau = tau_law(j)
length = np.sqrt(D * tau)

# The spreading of one release: diffusion equation and conserved amount
x_s, t_s, D_s = sp.symbols("x t D", positive=True)
release = sp.exp(-x_s**2 / (4 * D_s * t_s)) / sp.sqrt(sp.pi * D_s * t_s)
assert sp.simplify(sp.diff(release, t_s) - D_s * sp.diff(release, x_s, 2)) == 0
assert sp.simplify(sp.integrate(release, (x_s, 0, sp.oo)) - 1) == 0

# Sum of releases against the closed profile; w is the square root of age
for x in (0.5 * length, length, 2.5 * length):
    summed = quad(lambda w: 2 * N / np.sqrt(np.pi * D)
                  * np.exp(-x**2 / (4 * D * w**2)), 0, np.sqrt(tau),
                  epsabs=1e-14)[0]
    assert abs(summed - profile(x, tau, N)) < 1e-6 * c_sat
    h = 1e-3 * length
    flux_x = -D * (profile(x + h, tau, N) - profile(x - h, tau, N)) / (2 * h)
    assert abs(flux_x / N - erfc(x / (2 * length))) < 1e-5
stored = length * quad(lambda y: profile(y * length, tau, N), 0, 14,
                       epsabs=1e-13)[0]
assert abs(stored / (N * tau) - 1) < 1e-6
layer = stored / c_sat
assert abs(layer / (np.sqrt(np.pi * D * tau) / 2) - 1) < 1e-6

# Saturation time and its current scaling; 0.5 % allows for the grid error
simulated = {}
for current in (0.5, 1.0, 2.0):
    simulated[current] = simulated_time(current)
    assert abs(simulated[current] / tau_law(current) - 1) < 5e-3

# Migration solver: overwhelming acid must restore the simple law
t_much_acid = simulated_time(j, migration=True, acid_start=1.0)
assert abs(t_much_acid / tau - 1) < 1e-2
# Migration solver: copper salt without acid, starting at half saturation
D_salt = 3 * D * D_anion / (2 * D + D_anion)
copper_share = 2 * D / (2 * D + D_anion)
t_binary = np.pi * D_salt / 4 * (n * F * 0.5 * c_sat
                                / (j * (1 - copper_share)))**2
t_binary_sim = simulated_time(j, migration=True, copper_start=0.5 * c_sat)
assert abs(t_binary_sim / t_binary - 1) < 1e-2

# Sizes of the two leading corrections, separately and together
t_migration = simulated_time(j, migration=True, acid_start=acid)
t_slow = simulated_time(j, end_factor=0.5)
t_both = simulated_time(j, migration=True, acid_start=acid, end_factor=0.5)
assert t_migration > tau
assert 0.5 * tau < t_slow < tau

# Buoyant flow at a vertical anode: steady viscous upper bound
g = 100 * gravity_si
density_rise = 0.15      # relative, at saturation, rough
viscosity = 0.01         # kinematic, cm2/s, rough


def flow_speed(t):
    return (g * density_rise / viscosity * (2 / 3) * D * t
            * surface_rise(N, D, t) / c_sat)


y = np.linspace(0, 14 * length, 20001)
weight = g * density_rise * profile(y, tau, N) / c_sat
below = cumulative_trapezoid(weight, y, initial=0)
speed_numeric = np.trapezoid(below[-1] - below, y) / viscosity \
    if hasattr(np, "trapezoid") else np.trapz(below[-1] - below, y) / viscosity
assert abs(speed_numeric / flow_speed(tau) - 1) < 1e-4
drift = quad(flow_speed, 0, tau)[0]
assert abs(drift / (0.4 * flow_speed(tau) * tau) - 1) < 1e-5
rayleigh = g * density_rise * (2 * length)**3 / (viscosity * D)

# Heat, charging and metal loss, with rough typical properties
conductivity, heat_capacity, heat_conductivity = 0.5, 4.0, 0.006
polarization, capacitance = 1.0, 50e-6
joule_rise = j**2 * tau / (conductivity * heat_capacity)
wall_heating = surface_rise(j * polarization / heat_capacity,
                            heat_conductivity / heat_capacity, tau)
charging_time = capacitance * polarization / j
molar_mass, metal_density = 63.546, 8.96
recession = N * tau * molar_mass / metal_density


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Faraday constant", F, "C/mol", 7)
show("current density", j, "A/cm2")
show("electrons per copper atom", n)
show("copper diffusivity (rough)", D, "cm2/s")
show("saturation concentration (rough)", c_sat, "mol/cm3")
show("saturation concentration (rough)", 1000 * c_sat, "mol/L")
show("acid concentration", 1000 * acid, "mol/L")
show("copper flux from the wall", N, "mol/(cm2 s)")
show("ratio c_sat/N", c_sat / N, "s/cm")
show("saturation time, formula", tau, "s")
show("saturation time, formula", 1000 * tau, "ms")
show("saturation time, finite volumes", simulated[1.0], "s")
show("charge passed", j * tau, "C/cm2")
show("copper released", N * tau, "mol/cm2")
show("diffusion length sqrt(D tau)", 1e4 * length, "um")
show("equivalent saturated layer", 1e4 * layer, "um")
for micrometres in (5, 10, 20, 50):
    show(f"copper at {micrometres} um at saturation time",
         1000 * profile(micrometres * 1e-4, tau, N), "mol/L", 3)
for current in (0.5, 2.0):
    show(f"time at {current} A/cm2, formula", tau_law(current), "s")
    show(f"time at {current} A/cm2, finite volumes", simulated[current], "s")
show("time to 1.2 times saturation", tau_law(j, limit=1.2 * c_sat), "s")
show("H+ diffusivity (rough)", D_H, "cm2/s")
show("HSO4- diffusivity (rough)", D_anion, "cm2/s")
show("time with 1000 mol/L notional acid", t_much_acid, "s")
show("binary salt test, closed result", t_binary, "s")
show("binary salt test, finite volumes", t_binary_sim, "s")
show("time with migration", t_migration, "s", 3)
show("ratio to simple time, migration", t_migration / tau, "", 3)
show("time with diffusivity halved at saturation", t_slow, "s", 3)
show("ratio to simple time, falling diffusivity", t_slow / tau, "", 3)
show("time with both effects", t_both, "s", 3)
show("ratio to simple time, both effects", t_both / tau, "", 3)
show("relative density rise (rough)", density_rise)
show("kinematic viscosity (rough)", viscosity, "cm2/s")
show("buoyant speed, upper bound", 1e4 * flow_speed(tau), "um/s", 3)
show("buoyant drift, upper bound", 1e4 * drift, "um", 3)
show("Rayleigh number, anode facing down", rayleigh, "", 2)
show("acid conductivity (rough)", conductivity, "S/cm")
show("acid heat capacity (rough)", heat_capacity, "J/(cm3 K)")
show("acid heat conductivity (rough)", heat_conductivity, "W/(cm K)")
show("interfacial polarization (rough)", polarization, "V")
show("Joule temperature rise", joule_rise, "K", 2)
show("wall temperature rise, upper bound", wall_heating, "K", 2)
show("double-layer capacitance (rough)", 1e6 * capacitance, "uF/cm2")
show("double-layer charging time", 1e6 * charging_time, "us", 2)
show("metal recession", 1e4 * recession, "um", 3)
print("all assertions hold")
```

Output:

```
Faraday constant: 96485.33 C/mol
current density: 1 A/cm2
electrons per copper atom: 2
copper diffusivity (rough): 5e-06 cm2/s
saturation concentration (rough): 0.001 mol/cm3
saturation concentration (rough): 1 mol/L
acid concentration: 1.5 mol/L
copper flux from the wall: 5.182e-06 mol/(cm2 s)
ratio c_sat/N: 193 s/cm
saturation time, formula: 0.1462 s
saturation time, formula: 146.2 ms
saturation time, finite volumes: 0.1462 s
charge passed: 0.1462 C/cm2
copper released: 7.578e-07 mol/cm2
diffusion length sqrt(D tau): 8.551 um
equivalent saturated layer: 7.578 um
copper at 5 um at saturation time: 0.566 mol/L
copper at 10 um at saturation time: 0.287 mol/L
copper at 20 um at saturation time: 0.0512 mol/L
copper at 50 um at saturation time: 9.77e-06 mol/L
time at 0.5 A/cm2, formula: 0.5849 s
time at 0.5 A/cm2, finite volumes: 0.5848 s
time at 2.0 A/cm2, formula: 0.03656 s
time at 2.0 A/cm2, finite volumes: 0.03655 s
time to 1.2 times saturation: 0.2106 s
H+ diffusivity (rough): 9.3e-05 cm2/s
HSO4- diffusivity (rough): 1.3e-05 cm2/s
time with 1000 mol/L notional acid: 0.1464 s
binary salt test, closed result: 0.194 s
binary salt test, finite volumes: 0.194 s
time with migration: 0.292 s
ratio to simple time, migration: 2
time with diffusivity halved at saturation: 0.0972 s
ratio to simple time, falling diffusivity: 0.665
time with both effects: 0.186 s
ratio to simple time, both effects: 1.27
relative density rise (rough): 0.15
kinematic viscosity (rough): 0.01 cm2/s
buoyant speed, upper bound: 71.7 um/s
buoyant drift, upper bound: 4.19 um
Rayleigh number, anode facing down: 15
acid conductivity (rough): 0.5 S/cm
acid heat capacity (rough): 4 J/(cm3 K)
acid heat conductivity (rough): 0.006 W/(cm K)
interfacial polarization (rough): 1 V
Joule temperature rise: 0.073 K
wall temperature rise, upper bound: 2.8 K
double-layer capacitance (rough): 50 uF/cm2
double-layer charging time: 50 us
metal recession: 0.0537 um
all assertions hold
```
